# Output Admittance of a Self-Heated Transistor and Its Thermal Inversion: a numerical check

```python
"""Output admittance of a self-heated transistor and its thermal inversion.

Result under test (gate voltage fixed, signals exp(+j*w*t)):
    Y = (g + a*I*Z) / (1 - a*V*Z),    Z = (Y - g) / (a*(I + V*Y))
Y: conduction output admittance; I, V: bias current and drain voltage;
g: dI/dV at fixed channel temperature; a: dI/dT at fixed drain voltage;
Z: small-signal channel temperature rise per dissipated power.
The reference is a nonlinear electrothermal GaN-on-SiC HEMT model whose
current transient after a voltage step is Fourier transformed.
Internal units are SI; device parameters are rough typical values.
"""
import numpy as np
from scipy.constants import e as charge, epsilon_0
from scipy.integrate import quad, solve_ivp

# Device and current law
V = 20.0
T_BASE = 300.0
I_SCALE, T_EXPONENT, V_KNEE, SLOPE = 0.30, 0.8, 3.0, 0.004
C_OUT = 0.35e-12
FINGERS, FINGER_LENGTH, PITCH, SOURCE = 10, 100e-6, 30e-6, 0.5e-6
GAN_THICKNESS, TOTAL_THICKNESS = 1.5e-6, 100e-6
INTERFACE = 2e-8                    # m^2 K/W
K_GAN, K_SIC = 150.0, 400.0         # W/(m K) at 300 K
HEAT_GAN, HEAT_SIC = 2.6e6, 2.2e6   # J/(m^3 K)


def current(v, t):
    return I_SCALE * ((t / 300)**(-T_EXPONENT) * np.tanh(v / V_KNEE)
                      + SLOPE * v)


def area(x):
    """Heat-flow area with 45-degree spreading and merging fingers."""
    merge = (PITCH - SOURCE) / 2
    if x < merge:
        width = FINGERS * (SOURCE + 2 * x)
    else:
        width = FINGERS * PITCH + 2 * (x - merge)
    return width * (FINGER_LENGTH + 2 * x)


gan_edges = np.r_[0, np.geomspace(0.05e-6, GAN_THICKNESS, 12)]
sic_edges = GAN_THICKNESS + np.geomspace(
    0.1e-6, TOTAL_THICKNESS - GAN_THICKNESS, 24)
edges = np.r_[gan_edges, sic_edges]
centres = (edges[1:] + edges[:-1]) / 2
is_gan = centres < GAN_THICKNESS
n_cells = centres.size
upper_shape = np.array([quad(lambda x: 1 / area(x), p, q)[0]
                        for p, q in zip(edges[:-1], centres)])
lower_shape = np.array([quad(lambda x: 1 / area(x), p, q)[0]
                        for p, q in zip(centres, edges[1:])])
volumes = np.array([quad(area, p, q)[0]
                    for p, q in zip(edges[:-1], edges[1:])])
heat_capacity = volumes * np.where(is_gan, HEAT_GAN, HEAT_SIC)
k_300 = np.where(is_gan, K_GAN, K_SIC)
k_power = np.where(is_gan, 1.2, 1.3)
last_gan = np.flatnonzero(is_gan)[-1]


def heat_balance(t, power, base=T_BASE):
    """Net heat entering each cell, in W; power enters the top cell."""
    k = k_300 * (t / 300)**(-k_power)
    resistance = lower_shape / k
    resistance[:-1] += upper_shape[1:] / k[1:]
    resistance[last_gan] += INTERFACE / area(GAN_THICKNESS)
    flux = (t - np.append(t[1:], base)) / resistance
    net = -flux
    net[1:] += flux[:-1]
    net[0] += power
    return net


def jacobian(function, t):
    """Complex-step derivative matrix."""
    return np.array([function(t + 1e-20j * unit).imag
                     for unit in np.eye(t.size)]).T / 1e-20


def newton(function, size):
    t = np.full(size, T_BASE + 50.0)
    for _ in range(40):
        change = np.linalg.solve(jacobian(function, t), function(t))
        t = t - change
        if np.max(np.abs(change)) < 1e-10:
            break
    assert np.max(np.abs(function(t))) < 1e-8
    return t


def steady_bias(v, base=T_BASE):
    return newton(lambda t: heat_balance(t, v * current(v, t[0]), base),
                  n_cells)


def steady_power(power, base=T_BASE):
    return newton(lambda t: heat_balance(t, power, base), n_cells)


# Operating point and coefficients from their definitions
T_profile = steady_bias(V)
T = T_profile[0]
I = current(V, T)
P = V * I
g = current(V + 1e-20j, T).imag / 1e-20
a = current(V, T + 1e-20j).imag / 1e-20
thermal_matrix = jacobian(lambda t: heat_balance(t, P), T_profile)
top = np.eye(n_cells)[0]


def thermal_impedance(w):
    matrix = 1j * w * np.diag(heat_capacity) - thermal_matrix
    return np.linalg.solve(matrix, top)[0]


def admittance(z):
    return (g + a * I * z) / (1 - a * V * z)


def invert(y, conductance=g, coefficient=a):
    return (y - conductance) / (coefficient * (I + V * y))


# Nonlinear voltage-step transients, then the Fourier transform
times = np.r_[0, np.geomspace(1e-13, 1e-3, 4001)]


def transient(v):
    def rate(_, u):
        t = T_profile + u
        return heat_balance(t, v * current(v, t[0])) / heat_capacity

    def rate_matrix(_, u):
        return jacobian(lambda x: rate(0, x), u)

    run = solve_ivp(rate, (0, times[-1]), np.zeros(n_cells), method="Radau",
                    t_eval=times, jac=rate_matrix, rtol=1e-7, atol=1e-9)
    assert run.success
    return current(v, T + run.y[0])


dv = 0.05
step = (transient(V + dv) - transient(V - dv)) / (2 * dv)
middle, width = (times[1:] + times[:-1]) / 2, np.diff(times)


def transformed(w):
    kernel = np.exp(-1j * w * middle) * np.sinc(w * width / (2 * np.pi))
    return step[0] + np.sum(np.diff(step) * kernel)


frequencies = np.array([1e3, 1e4, 1e5, 1e6, 1e7, 1e8])
omega = 2 * np.pi * frequencies
Y = np.array([transformed(w) for w in omega])
Z = np.array([thermal_impedance(w) for w in omega])
Z_inverted = invert(Y)
y_error = np.max(np.abs(Y - admittance(Z)) / np.abs(Y - g))
z_error = np.max(np.abs(Z_inverted / Z - 1))
# Tolerance covers time integration and interpolation of the transient.
assert y_error < 1e-3 and z_error < 1e-3
assert np.all(Y.imag > 0) and np.all(Z.real > 0)
assert np.allclose(I + V * Y, (I + g * V) / (1 - a * V * Z), rtol=1e-3)

# DC limit and differential thermal resistance from nonlinear steady states
R = thermal_impedance(0).real
R_ratio = (T - T_BASE) / P
R_slope = (steady_power(P + .01)[0] - steady_power(P - .01)[0]) / .02
assert abs(R_slope / R - 1) < 1e-5


def dc_current(v, base=T_BASE):
    return current(v, steady_bias(v, base)[0])


Y_dc = (dc_current(V + dv) - dc_current(V - dv)) / (2 * dv)
assert abs(Y_dc - admittance(R)) < 1e-4 * abs(g - Y_dc)
assert (Y_dc < 0) == (abs(a) * I * R > g)

# Coefficient seen when the base, not the channel, is warmed by a known step
base_slope = (dc_current(V, T_BASE + .1) - dc_current(V, T_BASE - .1)) / .2
gamma = (steady_power(P, T_BASE + .1)[0]
         - steady_power(P, T_BASE - .1)[0]) / .2
assert abs(base_slope / (a * gamma / (1 - a * V * R)) - 1) < 1e-4

# One-pole device: measured electrical time constant
tau = 10e-6


def one_pole(_, u):
    v = V + 0.01
    return (v * current(v, T + u) - P - u / R) * R / tau


fine_times = np.linspace(0, 20 * tau, 20001)
rise = solve_ivp(one_pole, (0, 20 * tau), [0.0], t_eval=fine_times,
                 method="DOP853", rtol=1e-10, atol=1e-13).y[0]
tau_measured = np.interp(1 - np.exp(-1), rise / rise[-1], fine_times)
tau_formula = tau / (1 - a * V * R)
assert abs(tau_measured / tau_formula - 1) < 1e-3


# Runaway threshold from eigenvalues of the coupled equations
def fastest_growth(loop_gain):
    coupled = thermal_matrix + loop_gain / R * np.outer(top, top)
    return np.max(np.linalg.eigvals(coupled / heat_capacity[:, None]).real)


assert fastest_growth(a * V * R) < 0
assert fastest_growth(0.98) < 0 < fastest_growth(1.02)

# Error propagation and finite-frequency reference
h = 1e-7
numeric = (invert(Y + h) - invert(Y - h)) / (2 * h)
sensitivity = (I + g * V) / (a * (I + V * Y)**2)
assert np.allclose(numeric, sensitivity, rtol=1e-6)
numeric_g = (invert(Y, g + h) - invert(Y, g - h)) / (2 * h)
assert np.allclose(numeric_g, -1 / (a * (I + V * Y)), rtol=1e-6)
Z_reference = invert(Y, Y[-1])
predicted = (Z - Z[-1]) / (1 - a * V * Z[-1])
assert np.max(np.abs(Z_reference - predicted)) < 1e-3 * abs(Z[0])

# Sizes of neglected effects
raw_error = np.abs(invert(Y + 1j * omega * C_OUT) / Z - 1)
trap_error = np.abs(invert(Y, 1.1 * g) / Z - 1)
swing_slope = (dc_current(V + 1) - dc_current(V - 1)) / 2
half_R = 2 * R_ratio * np.array([0.8, 1.2])


def two_groups(v):
    t = newton(lambda x: T_BASE + half_R * v * current(v, x) / 2 - x, 2)
    total = np.sum(current(v, t)) / 2
    return t, total


t_mid, i_mid = two_groups(V)
t_up, i_up = two_groups(V + dv)
t_down, i_down = two_groups(V - dv)
y_groups = (i_up - i_down) / (2 * dv)
g_groups = np.mean(current(V + 1e-20j, t_mid).imag) / 1e-20
a_groups = np.mean(current(V, t_mid + 1e-20j).imag) / 1e-20
z_groups = (y_groups - g_groups) / (a_groups * (i_mid + V * y_groups))
z_mean = (np.mean(t_up - t_down)
          / ((V + dv) * i_up - (V - dv) * i_down))
k_hot = K_GAN * (T / 300)**-1.2
free_path = 3 * k_hot / (HEAT_GAN * 5e3)    # sound speed about 5 km/s
transit = 3.25e-6 / 1e5                     # path / saturated velocity
attach = 25e-6 / (57 * area(TOTAL_THICKNESS))
sheet_field = charge * 1e17 / (2 * 8.9 * epsilon_0)

print(f"Drain bias {V:.1f} V; base {T_BASE:.1f} K; gate width "
      f"{FINGERS * FINGER_LENGTH * 1e3:.1f} mm")
print(f"Law: scale {I_SCALE:.2f} A, exponent {T_EXPONENT:.1f}, "
      f"knee {V_KNEE:.1f} V, slope {SLOPE:.3f} /V")
print(f"Fingers {FINGERS}; pitch {PITCH*1e6:.0f} um; "
      f"heat source width {SOURCE*1e6:.1f} um")
print(f"GaN {GAN_THICKNESS*1e6:.1f} um; whole stack "
      f"{TOTAL_THICKNESS*1e6:.0f} um")
print(f"Conductivity at 300 K: GaN {K_GAN:.0f}, SiC {K_SIC:.0f} W/(m K)")
print(f"Conductivity falls as T^-{k_power[0]:.1f} (GaN), "
      f"T^-{k_power[-1]:.1f} (SiC)")
print(f"Heat capacity: GaN {HEAT_GAN/1e6:.1f}, SiC {HEAT_SIC/1e6:.1f} "
      "MJ/(m^3 K)")
print(f"Interface resistance {INTERFACE*1e9:.0f} m^2 K/GW")
print(f"Channel temperature {T:.2f} K")
print(f"Drain current {I*1e3:.2f} mA; power {P:.3f} W")
print(f"Isothermal conductance g {g*1e3:.4f} mS")
print(f"Current temperature coefficient a {a*1e3:.4f} mA/K")
print(f"Differential thermal resistance {R:.3f} K/W")
print(f"Ratio of temperature rise to power {R_ratio:.3f} K/W")
print(f"|a| I R {abs(a)*I*R*1e3:.4f} mS; 1-aVR {1-a*V*R:.4f}")
print(f"DC output conductance, nonlinear {Y_dc*1e3:.4f} mS")
print(f"DC output conductance, formula {admittance(R)*1e3:.4f} mS")
print(f"Same formula with rise/power ratio {admittance(R_ratio)*1e3:.4f} mS")
for f, y in zip(frequencies, Y):
    print(f"Y at {f/1e3:.0f} kHz: {y.real*1e3:.4f} {y.imag*1e3:+.4f}j mS")
for f, zi, zt in zip(frequencies, Z_inverted, Z):
    print(f"Z at {f/1e3:.0f} kHz: inverted {zi.real:.3f} {zi.imag:+.3f}j, "
          f"thermal {zt.real:.3f} {zt.imag:+.3f}j K/W")
print(f"Largest relative error: Y-g {y_error:.1e}, Z {z_error:.1e}")
print(f"Apparent capacitance at 1 kHz {Y[0].imag/omega[0]*1e9:.2f} nF")
print(f"One pole: thermal time {tau*1e6:.2f} us, electrical measured "
      f"{tau_measured*1e6:.3f}, formula {tau_formula*1e6:.3f} us")
print(f"Base-warming coefficient {base_slope*1e3:.4f} mA/K; "
      f"gamma {gamma:.4f}")
print(f"Z(0) if that coefficient replaces a "
      f"{invert(Y_dc, g, base_slope):.3f} K/W")
print(f"|dZ| for 1 uS error in Y: {abs(sensitivity[0])*1e-6:.4f} K/W "
      f"at 1 kHz, {abs(sensitivity[-1])*1e-6:.4f} at 100 MHz")
print(f"Z at 1 kHz with Y(100 MHz) used for g: {Z_reference[0].real:.3f} "
      f"{Z_reference[0].imag:+.3f}j K/W")
print(f"Output capacitance {C_OUT*1e12:.2f} pF left in: Z error "
      f"{raw_error[-2]*100:.2f} % at 10 MHz, {raw_error[-1]*100:.1f} % "
      "at 100 MHz")
print(f"g too high by 10 %: Z error {trap_error[0]*100:.2f} % at 1 kHz, "
      f"{trap_error[-1]*100:.1f} % at 100 MHz")
print(f"Slow slope over +/-1 V swing {swing_slope*1e3:.4f} mS")
print(f"Two finger groups at {t_mid[0]:.1f} and {t_mid[1]:.1f} K")
print(f"Their inverted Z(0) {z_groups:.3f}, mean-temperature "
      f"{z_mean:.3f} K/W")
print(f"Transit time {transit*1e12:.1f} ps; phase at 100 MHz "
      f"{omega[-1]*transit:.4f} rad")
print(f"Grey phonon free path {free_path*1e9:.1f} nm; over source width "
      f"{free_path/SOURCE:.3f}")
print(f"Omitted 25 um die attach, 57 W/(m K): {attach:.2f} K/W")
print(f"Mean field over 3 um gate-drain gap {V/3e-6/1e8:.3f} MV/cm")
print(f"Field on each side of an isolated 1e13 cm^-2 sheet charge {sheet_field/1e8:.2f} MV/cm")
print("every check passed")
```

Output:

```
Drain bias 20.0 V; base 300.0 K; gate width 1.0 mm
Law: scale 0.30 A, exponent 0.8, knee 3.0 V, slope 0.004 /V
Fingers 10; pitch 30 um; heat source width 0.5 um
GaN 1.5 um; whole stack 100 um
Conductivity at 300 K: GaN 150, SiC 400 W/(m K)
Conductivity falls as T^-1.2 (GaN), T^-1.3 (SiC)
Heat capacity: GaN 2.6, SiC 2.2 MJ/(m^3 K)
Interface resistance 20 m^2 K/GW
Channel temperature 400.75 K
Drain current 261.97 mA; power 5.239 W
Isothermal conductance g 1.2005 mS
Current temperature coefficient a -0.4750 mA/K
Differential thermal resistance 21.780 K/W
Ratio of temperature rise to power 19.230 K/W
|a| I R 2.7104 mS; 1-aVR 1.2069
DC output conductance, nonlinear -1.2510 mS
DC output conductance, formula -1.2510 mS
Same formula with rise/power ratio -1.0083 mS
Y at 1 kHz: -1.2496 +0.0219j mS
Y at 10 kHz: -1.1549 +0.1519j mS
Y at 100 kHz: -0.9110 +0.1717j mS
Y at 1000 kHz: -0.5605 +0.5066j mS
Y at 10000 kHz: 0.4536 +0.4029j mS
Y at 100000 kHz: 0.8612 +0.2501j mS
Z at 1 kHz: inverted 21.764 -0.235j, thermal 21.764 -0.235j K/W
Z at 10 kHz: inverted 20.738 -1.602j, thermal 20.738 -1.602j K/W
Z at 100 kHz: inverted 18.212 -1.740j, thermal 18.212 -1.740j K/W
Z at 1000 kHz: inverted 14.588 -4.843j, thermal 14.588 -4.843j K/W
Z at 10000 kHz: inverted 5.703 -3.299j, thermal 5.703 -3.299j K/W
Z at 100000 kHz: inverted 2.524 -1.931j, thermal 2.524 -1.931j K/W
Largest relative error: Y-g 2.0e-05, Z 2.0e-05
Apparent capacitance at 1 kHz 3.49 nF
One pole: thermal time 10.00 us, electrical measured 8.285, formula 8.286 us
Base-warming coefficient -0.5081 mA/K; gamma 1.2909
Z(0) if that coefficient replaces a 20.364 K/W
|dZ| for 1 uS error in Y: 0.0107 K/W at 1 kHz, 0.0077 at 100 MHz
Z at 1 kHz with Y(100 MHz) used for g: 18.754 +1.992j K/W
Output capacitance 0.35 pF left in: Z error 2.73 % at 10 MHz, 53.4 % at 100 MHz
g too high by 10 %: Z error 4.90 % at 1 kHz, 28.5 % at 100 MHz
Slow slope over +/-1 V swing -1.2513 mS
Two finger groups at 383.3 and 417.4 K
Their inverted Z(0) 18.823, mean-temperature 19.047 K/W
Transit time 32.5 ps; phase at 100 MHz 0.0204 rad
Grey phonon free path 24.5 nm; over source width 0.049
Omitted 25 um die attach, 57 W/(m K): 3.11 K/W
Mean field over 3 um gate-drain gap 0.067 MV/cm
Field on each side of an isolated 1e13 cm^-2 sheet charge 1.02 MV/cm
every check passed
```
